# Energy matching and collinear gradients at a minimum-energy crossing point

## Definitions and conventions

Let $q=(q_1,\dots,q_N)$ be the nuclear coordinates of an adsorbate on a surface whose lattice is held fixed. Let $E_T(q)$ and $E_S(q)$ be the Born–Oppenheimer energies of a triplet and a singlet state, without spin-orbit coupling. Both are assumed twice continuously differentiable. Their gradients are $g_T,g_S$ and their Hessians $H_T,H_S$. Define

$$\Delta=E_T-E_S,\qquad d=\nabla\Delta=g_T-g_S. \tag{1}$$

The set $\Delta=0$ is the seam. A minimum-energy crossing point $q^*$ is a local minimum of the energy on the seam, with energy $E^*$. It is regular if $d(q^*)\neq0$. Two gradients are called collinear if they are linearly dependent: parallel, antiparallel, or with one of them zero.

General formulas keep $\hbar$, which is 1 in Hartree atomic units. The example uses eV, nm and K.

## First-order conditions

Energy matching, $E_T(q^*)=E_S(q^*)$, is the constraint itself. The condition on the gradients follows from stationarity along the seam.

Since $d\neq0$, at least one component of $d$ is nonzero, and the implicit function theorem lets $\Delta=0$ be solved for that coordinate. Near $q^*$ the seam is therefore a smooth surface of dimension $N-1$. Let $q(\tau)$ be a curve in it with $q(0)=q^*$ and $\dot q(0)=t$. Differentiating $\Delta(q(\tau))=0$ gives

$$d\cdot t=0, \tag{2}$$

and every vector $t$ that obeys (2) is the tangent of some such curve. The energy along the curve has a minimum at $\tau=0$, so

$$g_T\cdot t=0\quad\text{for every } t \text{ with } d\cdot t=0. \tag{3}$$

Split $g_T$ into a part along $d$ and a part $t_0$ perpendicular to it. The choice $t=t_0$ in (3) gives $|t_0|^2=0$. Hence there is a number $\lambda$, unique because $d\neq0$, with

$$g_T=\lambda d,\qquad g_S=g_T-d=(\lambda-1)d. \tag{4}$$

Inserting $d=g_T-g_S$ in the first relation and collecting terms gives

$$(1-\lambda)g_T+\lambda g_S=0. \tag{5}$$

The gradients are therefore collinear.

Conversely, suppose $ag_T+bg_S=0$ with $a,b$ not both zero. If $a+b=0$, then $a\neq0$ and $a(g_T-g_S)=0$, so $d=0$, which regularity excludes. Division by $a+b$ then gives (5) with $\lambda=b/(a+b)$. At a regular point, collinearity and the multiplier equation are thus equivalent. Collinearity supplies $N-1$ conditions and energy matching one, which together match the $N$ unknown coordinates.

Regularity matters because at $d=0$ the gradients are equal, hence trivially collinear, while (5) may have no solution. Take $E_T=x$ and $\Delta=x^3-y^2$. The seam is $x=|y|^{2/3}$, and its lowest point is the origin. There $g_T=g_S=(1,0)$, so the left side of (5) is $(1,0)$ for every $\lambda$.

The conditions do not depend on the coordinates chosen. Under a smooth invertible change $q=q(u)$ with Jacobian $J$, each gradient becomes $J^{\mathsf T}g$. Multiplying (5) by $J^{\mathsf T}$ leaves its form and $\lambda$ unchanged. In particular, gradients that are collinear in nm remain so after the coordinates are scaled by the square roots of the masses.

## Second-order condition

The first-order conditions also hold at seam maxima and saddles. For $E_T=x-y^2$ and $E_S=-x-y^2$ the seam is $x=0$. At the origin the energies match and the gradients are $(\pm1,0)$, yet the seam energy $-y^2$ has a maximum there.

To find the curvature, write $a=\ddot q(0)$ and differentiate twice along a seam curve:

$$\ddot E_T=t\cdot H_Tt+g_T\cdot a,\qquad 0=\ddot\Delta=t\cdot(H_T-H_S)t+d\cdot a. \tag{6}$$

By (4) and the second relation, $g_T\cdot a=\lambda d\cdot a=-\lambda\,t\cdot(H_T-H_S)t$. The first relation becomes

$$\ddot E_T=t\cdot H_Lt,\qquad H_L=(1-\lambda)H_T+\lambda H_S. \tag{7}$$

A minimum requires $t\cdot H_Lt\ge0$ for all tangents. If $t\cdot H_Lt>0$ for every nonzero tangent, the energy as a function of $N-1$ seam coordinates has zero gradient and a positive Hessian, so the point is a strict local minimum. This strict condition is assumed from here on. For an isolated molecule it can hold only after overall translations and rotations have been removed; here the fixed lattice sets the frame.

## Meaning of the multiplier

**Sign.** By (4), $g_T\cdot g_S=\lambda(\lambda-1)|d|^2$. For $0<\lambda<1$ the gradients are antiparallel. For $\lambda<0$ or $\lambda>1$ they are parallel, and a small step against their common direction lowers both energies. The crossing is then no minimum of the upper surface $\max(E_T,E_S)$. At $\lambda=0$ or $1$ one surface is itself stationary at the crossing.

For $0<\lambda<1$ the crossing is a local minimum of the upper surface. Let $L=(1-\lambda)E_T+\lambda E_S$, with $\lambda$ fixed. Then $E_T=L+\lambda\Delta$ and $E_S=L-(1-\lambda)\Delta$, so

$$\max(E_T,E_S)\ge L+c|\Delta|,\qquad c=\min(\lambda,1-\lambda)>0. \tag{8}$$

Consider a small displacement $s=\alpha\,d/|d|+t$ with $d\cdot t=0$. Equation (5) makes $L$ stationary, so $L-E^*=\tfrac12s\cdot H_Ls$ up to terms smaller than $|s|^2$. There are two cases, separated by a sufficiently large constant $K$.

- If $|\alpha|<K|s|^2$, the terms of $s\cdot H_Ls$ that contain $\alpha$ are of order $|s|^3$. The positive tangential term, of order $|s|^2$, dominates.
- If $|\alpha|\ge K|s|^2$, then $|\Delta|\ge\tfrac12|d||\alpha|$, because the curvature correction to $\Delta$ is of order $|s|^2$. This outweighs the terms in $\alpha^2$ and $|\alpha||t|$, which carry an extra factor of order $|s|$, and also the remainder smaller than $|s|^2$. The tangential term is not negative.

In both cases the upper surface rises.

**Sensitivity.** Let the singlet surface be raised uniformly by $\delta$, so that the seam becomes $E_T-E_S=\delta$. The equations for $(q^*,\lambda)$ are (5) and this constraint. Their linearisation is invertible: if $H_Lv-\mu d=0$ and $d\cdot v=0$, multiplying the first by $v$ gives $v\cdot H_Lv=0$, so $v=0$ and then $\mu=0$. Hence $q^*$ moves smoothly with $\delta$. Differentiating the constraint gives $d\cdot dq^*/d\delta=1$, and therefore

$$\frac{dE^*}{d\delta}=g_T\cdot\frac{dq^*}{d\delta}=\lambda\,d\cdot\frac{dq^*}{d\delta}=\lambda. \tag{9}$$

To first order, a small uniform error in the relative spin-state energy changes the crossing energy, measured from the triplet reactant, by $\lambda$ times that error. For $0<\lambda<1$ only a fraction of the error gets through; for parallel gradients the change can exceed the error or have the opposite sign.

## From the crossing energy to a rate

In a classical thermal rate the crossing supplies the factor $e^{-\beta E^*}$, with $\beta=1/(k_BT)$ and energies measured from the reactant. Three further effects can be estimated from $d$ and $\lambda$, together with the coupling, the masses and the temperature. Take $0<\lambda<1$.

**Barrier lowering.** A constant coupling $V>0$ turns the lower energy into $\tfrac12(E_T+E_S)-\sqrt{\Delta^2/4+V^2}$. Along $d$, equation (4) gives the mean energy $E^*+(\lambda-\tfrac12)\Delta$ to first order. The lower energy is stationary when $\Delta/(2\sqrt{\Delta^2/4+V^2})=2\lambda-1$. With $\Delta=2V\sinh\theta$ this reads $\tanh\theta=2\lambda-1$, and the energy relative to $E^*$ is

$$V[(2\lambda-1)\sinh\theta-\cosh\theta]=-\frac{V}{\cosh\theta}=-2V\sqrt{\lambda(1-\lambda)}. \tag{10}$$

The last step uses $1/\cosh^2\theta=1-(2\lambda-1)^2=4\lambda(1-\lambda)$. Surface curvature enters at order $V^2$.

**Spin flip.** Let a trajectory cross the seam with $\Delta=\dot\Delta\,t$, where $t$ is now time. First-order perturbation theory gives the flip probability

$$P_1=\frac{V^2}{\hbar^2}\left|\int_{-\infty}^{\infty}e^{i\dot\Delta t^2/2\hbar}\,dt\right|^2=\frac{2\pi V^2}{\hbar|\dot\Delta|}, \tag{11}$$

since the squared Fresnel integral is $2\pi\hbar/|\dot\Delta|$. This is the weak-coupling limit of the Landau–Zener probability $1-e^{-P_1}$. For thermal velocities $\dot\Delta=\sum_id_iv_i$, and equipartition gives

$$\dot\Delta_{\rm rms}=\sqrt{k_BT\,G},\qquad G=\sum_i d_i^2/m_i. \tag{12}$$

**Tunnelling.** For weak coupling, the golden-rule rate is proportional to the time integral of $\mathrm{Tr}[e^{-(\beta-s)H_T}e^{-sH_S}]$, where $s=it/\hbar$ and $H_T,H_S$ here denote the nuclear Hamiltonians. Take both surfaces linear. Because the gradients stay collinear after mass scaling, one coordinate $X$ suffices, with $d^2/m=G$. Write the trace as a sum over closed paths in imaginary time, and shift the contour to $s=\lambda\beta+iu$. By (4), the mean position $\bar X$ enters through

$$e^{-\bar Xd[(\beta-s)\lambda-s(1-\lambda)]}=e^{-\bar Xd(\lambda\beta-s)}=e^{iud\bar X}. \tag{13}$$

Integration over $\bar X$ selects $u=0$: the path spends the fraction $\lambda$ of its imaginary time on the singlet surface. The remaining weight is $\exp\{-\int_0^\beta[m\dot X^2/2\hbar^2+g(\tau)X]d\tau\}$. Here $g=\lambda d$ for a duration $(1-\lambda)\beta$ and $g=-(1-\lambda)d$ for a duration $\lambda\beta$. The stationary path obeys $m\ddot X=\hbar^2g$. Multiplying by $X$ and integrating by parts gives $\int gX\,d\tau=-\int m\dot X^2/\hbar^2\,d\tau$, so the exponent is $+\int m\dot X^2/2\hbar^2\,d\tau$.

The velocity is a triangular wave of zero mean and total height $h=\hbar^2\beta\lambda(1-\lambda)d/m$, whose mean square is $h^2/12$. Because the potentials are linear, fluctuations about the stationary path contribute the same factor as for a free particle, which is also contained in the classical rate and cancels in the ratio. The factor relative to the classical rate is therefore

$$\kappa=\exp\!\left[\frac{\beta m}{2\hbar^2}\frac{h^2}{12}\right]=\exp\!\left[\frac{\beta^3\hbar^2\lambda^2(1-\lambda)^2G}{24}\right]. \tag{14}$$

As a test, take $\hbar=m=1$, opposed slopes of magnitude 1 and 0.6, and $\beta=4$. Summing overlaps of the Airy eigenfunctions gives 1.45499, and (14) gives the same.

## Example: oxygen at a vacancy on hafnia

Triplet O$_2$ meets a neutral, closed-shell oxygen vacancy on hafnia during the oxygen dose of a deposition cycle, and a singlet peroxide forms. The coordinates are the lateral offset $x$, the O–O length $r$ and the height $z$. The model energies, in eV with lengths in nm and zero for free O$_2$, are

$$E_T=\tfrac12(7350)(r-0.121)^2+0.30\,e^{-(z-0.20+0.20x)/0.03}, \tag{15}$$

$$\begin{aligned}E_S={}&-2.5+3.5\left[1-e^{-15(z-0.12)}\right]^2\\&+\tfrac12(2200)(r-0.147)^2+\tfrac12(300)x^2.\end{aligned} \tag{16}$$

Solving (5) with $E_T=E_S$ gives $(x,r,z)=(0.01274,\,0.12306,\,0.21538)$ nm. The triplet energy consists of 0.0156 eV of bond stretch and 0.1651 eV of repulsion. The singlet energy is $-2.5+2.0261+0.6303+0.0243$ eV. Both sums are 0.181 eV, or 17.4 kJ/mol.

The gradients, in eV/nm, are

$$g_T=(-1.100,\,15.165,\,-5.502),\qquad g_S=(3.821,\,-52.661,\,19.106). \tag{17}$$

Their difference is $d=(-4.922,67.826,-24.608)$ eV/nm. Each component ratio $g_{T,i}/d_i$ equals 0.2236, so $\lambda=0.2236$ and the gradients are antiparallel.

A separate minimisation of the seam energy, with $z$ eliminated and no gradients used, finds the same point. There the ratio of the smaller to the larger singular value of the two-row gradient matrix, which vanishes for collinear rows, is $1.9\times10^{-9}$. At another seam point, $x=0$ and $r=0.121$ nm, the energies also match, at 0.202 eV, but the ratio is 0.107. Energy matching alone does not locate the minimum.

With $x$ and $r$ as seam coordinates, finite differences of the seam energy give second derivatives $(xx,xr,rr)=(65.32,24.22,6946.51)$ eV/nm², and (7) gives the same values. The triplet Hessian alone gives $(0,0,8743.31)$. The zeros have a simple origin. At fixed $r$, the tangent changes $z$ by $-d_x/d_z=-0.20$ per unit $x$. This keeps $z+0.20x$ constant, and with it the whole of (15). The lateral stiffness of the seam minimum therefore comes entirely from the singlet Hessian term in (7).

Raising the singlet surface by 0.10 eV changes the crossing energy by $+0.0231$ eV, and lowering it by 0.10 eV changes it by $-0.0216$ eV. The linear estimate (9) is $\pm0.0224$ eV; the difference reflects the change of $\lambda$ along the way.

At 573 K, $k_BT=0.0494$ eV and $e^{-\beta E^*}=0.0257$. Four effects left out of this factor are estimated below, with masses of 32, 8 and 32 atomic mass units for $x$, $r$ and $z$. Molecular rotation and lattice motion also change a real rate, but lie outside this three-coordinate model.

- **Zero-point energy.** Two vibrations on the seam, with quanta 0.0090 and 0.0348 eV, replace the O$_2$ stretch of 0.1960 eV. The change is $\tfrac12(0.0090+0.0348-0.1960)=-0.076$ eV, 42% of the crossing energy. Its exponential alone would raise the rate by a factor 4.7. That figure overstates the correction to the classical rate, mainly because of the O$_2$ stretch: its zero-point energy alone gives a factor 7.3, but its full quantum partition function is smaller than the classical one by a factor of only 1.8. With thermal populations, each seam vibration contributes $f(u)=(u/2)/\sinh(u/2)$, where $u$ is its quantum over $k_BT$, and the O$_2$ stretch contributes $1/f(u)$. The harmonic factor relative to the classical rate is then 1.76.
- **Spin flip.** For an assumed $V=0.010$ eV and $\dot\Delta_{\rm rms}=5.32\times10^{13}$ eV/s, the Landau–Zener probability is 0.018 per passage. Here $V$ is the coupling of the one combination of the three triplet sublevels that mixes with the singlet. If the sublevels are degenerate and equally populated, the average probability is a third of this, 0.006. At this representative speed most passages do not change spin. A molecule that stays triplet crosses the seam a second time on its way out. The number is a rough size only. Equation (11) assumes constant velocity, which needs a kinetic energy well above $[\hbar^2\lambda^2(1-\lambda)^2G/2]^{1/3}$, here about $1.5\,k_BT$, while the rms speed corresponds to $k_BT/2$.
- **Barrier lowering.** Equation (10) gives $2(0.010)\sqrt{0.2236\times0.7764}=0.0083$ eV, and the saddle found on the full lower surface agrees to this precision.
- **Tunnelling.** Equation (14) gives 1.30. This is an estimate of size, because the O–O quantum is $3.97\,k_BT$ and the surfaces are curved on the scale of that vibration. The O–O stretch supplies 97% of $G$, so the zero-point and tunnelling estimates describe largely the same motion. A golden-rule sum over O–O vibrational overlaps, with $x$ and $z$ classical, gives a combined factor of about 1.4, well below the product $1.76\times1.30=2.3$.

These corrections overlap and should not simply be multiplied together. In particular, the barrier lowering applies to motion that stays on the lower surface. Here the flip probability is small and the rate is proportional to $V^2$ to leading order, so the lowering is not an additional factor in that rate.

The O–O lengths and the temperature are rough typical values for molecular oxygen, a peroxide and hafnia deposition. The binding depth, repulsion and coupling are round choices, not computed for a hafnia surface. The singlet form (16) is meant for the peroxide and the seam, not for distant O$_2$. A real lattice also relaxes as the peroxide forms. This is not a uniform shift of the singlet, because both states share one lattice geometry at the crossing. As a simple model, add a lattice coordinate $Q$ with energy $\tfrac12KQ^2$ in both states and a term $-FQ$ in the singlet alone. The singlet can then relax by $W=F^2/2K$. By (9), a small displacement changes the crossing energy by about $\tfrac12KQ^2-\lambda FQ$, which is lowest at $Q=\lambda F/K$, where it equals $-\lambda^2W$. For $W=0.10$ eV the crossing energy falls by only about 0.005 eV, and the Boltzmann factor is multiplied by about 1.1. This $W$ is an illustrative small value. For $W=1$ eV the estimate is 0.05 eV, the full minimisation with $Q$ included gives 0.039 eV because $\lambda$ decreases, and the factor is about 2.2. A peroxide needs two electrons from the vacancy. A superoxide state, reached by transfer of one electron without a spin flip, may control the real process, and it would require a third surface. The numerical output lists the remaining digits.

## Table of computed values

```
INPUTS (rough model values)
triplet O-O: k = 7350 eV/nm^2, r0 = 0.121 nm
triplet repulsion: A = 0.30 eV at z = 0.20 nm
repulsion decay length = 0.030 nm, x slope = 0.20
singlet depth = 2.50 eV, z well = 3.50 eV
z-well exponent = 15.0 1/nm, minimum z = 0.120 nm
singlet O-O: k = 2200 eV/nm^2, r0 = 0.147 nm
singlet lateral k = 300 eV/nm^2
masses for x, r, z = 32, 8, 32 u
temperature = 573 K, kT = 0.04938 eV
assumed spin-orbit coupling V = 0.010 eV
CROSSING POINT
x, r, z = 0.01274, 0.12306, 0.21538 nm
triplet energy = 0.180705 eV
singlet energy = 0.180705 eV
crossing energy = 17.44 kJ/mol
triplet gradient (x,r,z) = -1.1004, 15.1651, -5.5020 eV/nm
singlet gradient (x,r,z) = 3.8211, -52.6608, 19.1057 eV/nm
difference d (x,r,z) = -4.9215, 67.8259, -24.6077 eV/nm
multiplier lambda = 0.22359
cosine of angle between gradients = -1.00000000
singular-value ratio, gradient-free minimum = 1.9e-09
same ratio at another seam point = 0.107
that other point: z = 0.21189 nm, E = 0.20185 eV
SEAM CURVATURE in (x, r), eV/nm^2: xx, xr, rr
finite difference: 65.32, 24.22, 6946.51
from H_L: 65.32, 24.22, 6946.51
triplet Hessian only: -0.00, -0.00, 8743.31
SENSITIVITY
dE/d(singlet shift), re-minimised = 0.22359
singlet raised 0.10 eV: change = +0.0231 eV
singlet lowered 0.10 eV: change = -0.0216 eV
RATE AND NEGLECTED EFFECTS
Boltzmann factor of crossing energy = 2.574e-02
seam quanta = 0.0090, 0.0348 eV
free O2 stretch quantum = 0.1960 eV
O2 quantum / kT = 3.97
zero-point change of barrier = -0.0761 eV
its factor on the rate = 4.67
spin-orbit lowering, true saddle = 0.00832 eV
spin-orbit lowering, formula = 0.00833 eV
rms thermal sweep of the gap = 5.323e+13 eV/s
Landau-Zener flip probability = 0.0178
tunnelling factor, linear surfaces = 1.296
Airy test: numerical factor = 1.45499, formula = 1.45499
```
